# Choosing field directions to recover principal g values and axes: a program that tests the result

```python
"""Principal g values and axes from angle-dependent resonance fields.

Result under test: for a spin 1/2 with H = muB * B.g.S the squared effective
g value along the unit field direction n is y = n.G.n with G = g g^T.
It is linear in the six elements of G, so linear least squares gives G, whose
eigenvalues are the squared principal g values and whose eigenvectors are the
axes. Any three distinct rotation planes give nine numbers for six unknowns.
Order of the six unknowns: xx, yy, zz, xy, yz, zx.
Energies are in eV and fields in mT unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.spatial.transform import Rotation
from scipy.stats import chi2

MU_B = const.physical_constants["Bohr magneton in eV/T"][0]
H_EV = const.h / const.e
K_EV = const.k / const.e
PHOTON = 4.0e-5
SIGMA_B = 0.01
N_ANGLES = 18
ANGLES = np.arange(N_ANGLES) * np.pi / N_ANGLES
SPIN = 0.5 * np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                       [[1, 0], [0, -1]]])
X, Y, Z = np.eye(3)


def form_row(u, v):
    """Coefficients of the six unknowns in u.G.v."""
    return np.stack([u[..., 0] * v[..., 0], u[..., 1] * v[..., 1],
                     u[..., 2] * v[..., 2],
                     u[..., 0] * v[..., 1] + u[..., 1] * v[..., 0],
                     u[..., 1] * v[..., 2] + u[..., 2] * v[..., 1],
                     u[..., 2] * v[..., 0] + u[..., 0] * v[..., 2]], -1)


def to_matrix(p):
    return p[..., np.array([[0, 3, 5], [3, 1, 4], [5, 4, 2]])]


def directions(frames, shifts=(0, 0, 0), senses=(1, 1, 1)):
    """Field directions in each plane spanned by orthonormal (a, b)."""
    out = []
    for (a, b), shift, sense in zip(frames, shifts, senses):
        t = sense * ANGLES + shift
        out.append(np.outer(np.cos(t), a) + np.outer(np.sin(t), b))
    return np.vstack(out)


def resonance_fields(g_matrix, dirs):
    """Fields in mT from diagonalizing the spin Hamiltonian at 1 T."""
    fields = []
    for n in dirs:
        h = MU_B * np.einsum("i,ijk->jk", n @ g_matrix, SPIN)
        low, high = np.linalg.eigvalsh(h)
        fields.append(1e3 * PHOTON / (high - low))
    return np.array(fields)


def squared_g(fields):
    return (1e3 * PHOTON / (MU_B * fields)) ** 2


def fit(dirs, y, weights=None):
    a = form_row(dirs, dirs)
    w = np.ones(len(y)) if weights is None else weights
    p = np.linalg.lstsq(a * w[:, None], y * w, rcond=None)[0]
    values, axes = np.linalg.eigh(to_matrix(p))
    return p, np.sqrt(values), axes, y - a @ p


def rank(a):
    return np.linalg.matrix_rank(a, tol=1e-9)


def design(frames):
    d = directions(frames)
    return form_row(d, d)


# ---- model centre and its resonance fields --------------------------------
frame = Rotation.from_euler("ZYZ", [30, 40, 20], degrees=True).as_matrix()
g_input = np.array([2.005, 2.002, 2.010])
order = np.argsort(g_input)
g_true, axes_true = g_input[order], frame[:, order]
spin_frame = Rotation.from_euler("ZYZ", [70, 25, -50],
                                 degrees=True).as_matrix()
g_sym = frame @ np.diag(g_input) @ frame.T
g_nonsym = frame @ np.diag(g_input * [1, 1, -1]) @ spin_frame.T
G_true = g_sym @ g_sym

orthogonal = [(X, Y), (Y, Z), (Z, X)]
dirs = directions(orthogonal)
fields = resonance_fields(g_nonsym, dirs)
assert np.allclose(fields, resonance_fields(g_sym, dirs), rtol=1e-11)
assert np.max(np.abs(g_nonsym - g_nonsym.T)) > 0.1
y_clean = squared_g(fields)
p_clean, g_clean, axes_clean, _ = fit(dirs, y_clean)
assert np.allclose(g_clean, g_true, atol=1e-10)
assert np.allclose(np.abs(np.sum(axes_clean * axes_true, axis=0)), 1,
                   atol=1e-9)

# ---- how many unknowns do one, two and three planes determine? ------------
azimuths = np.radians([0, 50, 110])
shared_line = [(Z, np.array([np.cos(f), np.sin(f), 0])) for f in azimuths]
tilt = np.radians(2)
near_same = [(X, Y), (Y, Z),
             (X, np.array([0, np.cos(tilt), np.sin(tilt)]))]
oblique = []
for normal in np.array([[1., 0, 0], [1, 2, 0], [1, 1, 2]]):
    normal = normal / np.linalg.norm(normal)
    start = np.array([3., 5, 8])
    start = start - (start @ normal) * normal
    start = start / np.linalg.norm(start)
    oblique.append((start, np.cross(normal, start)))

ranks = [rank(design(orthogonal[:k])) for k in (1, 2, 3)]
assert ranks == [3, 5, 6]
rank_shared = rank(design(shared_line))
assert rank_shared == 6
assert rank(design(oblique)) == 6 and rank(design(near_same)) == 6
two = design(oblique[:2])
m1, m2 = [np.cross(a, b) for a, b in oblique[:2]]
product = np.outer(m1, m2) + np.outer(m2, m1)
hidden = product[[0, 1, 2, 0, 1, 2], [0, 1, 2, 1, 2, 0]]
assert rank(two) == 5 and np.max(np.abs(two @ hidden)) < 1e-12
extra = np.ones(3) / np.sqrt(3)
two_orth = design(orthogonal[:2])
off_both = np.array([1., 1, 1]) / np.sqrt(3)
rank_plus_one = rank(np.vstack([two_orth, form_row(off_both, off_both)]))
assert rank_plus_one == 6
conditions = [np.linalg.cond(design(s))
              for s in (orthogonal, shared_line, near_same)]


def plane_map(frames):
    """Map from six unknowns to (aa, bb, ab) of every plane."""
    return np.vstack([form_row(u, v) for a, b in frames
                      for u, v in ((a, a), (b, b), (a, b))])


def crossing_checks(frames):
    """Equality of two plane fits on the line where the planes cross."""
    checks = []
    for i, j in ((0, 1), (1, 2), (2, 0)):
        line = np.cross(np.cross(*frames[i]), np.cross(*frames[j]))
        line = line / np.linalg.norm(line)
        check = np.zeros(9)
        for k, sign in ((i, 1), (j, -1)):
            c, s = line @ frames[k][0], line @ frames[k][1]
            check[3 * k:3 * k + 3] = sign * np.array([c*c, s*s, 2*c*s])
        checks.append(check)
    return np.array(checks)


for planes in (orthogonal, oblique):
    checks = crossing_checks(planes)
    assert rank(checks) == 3
    assert np.max(np.abs(checks @ plane_map(planes))) < 1e-12
checks = crossing_checks(shared_line)
assert rank(checks) == 2
third = np.zeros(9)
f1, f2, f3 = azimuths
third[[2, 5, 8]] = np.sin([f2 - f3, f3 - f1, f1 - f2])
checks = np.vstack([checks, third])
assert rank(checks) == 3
assert np.max(np.abs(checks @ plane_map(shared_line))) < 1e-12

# ---- error propagation ----------------------------------------------------
A = design(orthogonal)
P = np.linalg.pinv(A)
unit_cov = P @ P.T
expected = np.zeros((6, 6))
expected[:3, :3] = -1 / (5 * N_ANGLES)
expected[range(3), range(3)] = 7 / (5 * N_ANGLES)
expected[range(3, 6), range(3, 6)] = 2 / N_ANGLES
assert np.allclose(unit_cov, expected, atol=1e-12)

sigma_each = 2 * y_clean * SIGMA_B / fields
sigma_y = sigma_each.mean()
cov = sigma_y ** 2 * unit_cov


def spread(u, v):
    c = form_row(u, v)
    return np.sqrt(c @ cov @ c)


u = axes_true.T
g_error = np.array([spread(u[i], u[i]) / (2 * g_true[i]) for i in range(3)])
pairs = ((0, 1), (1, 2), (0, 2))
axis_error = np.array([spread(u[i], u[j]) /
                       abs(g_true[i] ** 2 - g_true[j] ** 2)
                       for i, j in pairs])

single = np.column_stack([np.cos(ANGLES) ** 2, np.sin(ANGLES) ** 2,
                          np.sin(2 * ANGLES)])
D = np.kron(np.eye(3), single)
assert np.allclose(D @ plane_map(orthogonal), A, atol=1e-12)
agreement = D @ np.linalg.pinv(D) - A @ P


def check_statistic(y):
    return np.sum((y @ agreement.T) ** 2, axis=-1) / sigma_y ** 2


rng = np.random.default_rng(12345)
n_trials = 6000
noise = SIGMA_B * rng.standard_normal((n_trials, len(fields)))
trials = squared_g(fields + noise)
assert np.allclose(trials.std(axis=0).mean(), sigma_y, rtol=0.02)
values, vectors = np.linalg.eigh(to_matrix(trials @ P.T))
g_scatter = np.sqrt(values).std(axis=0)
overlap = np.einsum("ji,njk->nik", axes_true, vectors)
axis_scatter = np.array([(overlap[:, j, i] / overlap[:, i, i]).std()
                         for i, j in pairs])
assert np.allclose(g_scatter, g_error, rtol=0.06)
assert np.allclose(axis_scatter, axis_error, rtol=0.06)
stats = check_statistic(trials)
limit = chi2.ppf(0.95, 3)
false_alarm = np.mean(stats > limit)
assert abs(stats.mean() - 3) < 0.2 and abs(false_alarm - 0.05) < 0.015

# Bias of the inverse square of a noisy field, by Gaussian quadrature.
nodes, node_weights = np.polynomial.hermite_e.hermegauss(20)
rel = 0.01
mean_inverse = node_weights @ (1 + rel * nodes) ** -2 / np.sqrt(2 * np.pi)
assert np.isclose(mean_inverse - 1, 3 * rel ** 2, rtol=0.01)
g_bias = 1.5 * g_true.mean() * (SIGMA_B / fields.mean()) ** 2

# ---- one noisy experiment -------------------------------------------------
rng = np.random.default_rng(7)
measured = fields + SIGMA_B * rng.standard_normal(len(fields))
y = squared_g(measured)
p_fit, g_fit, axes_fit, residual = fit(dirs, y)
assert np.all(np.abs(g_fit - g_true) < 5 * g_error)
axes_fit = axes_fit * np.sign(np.sum(axes_fit * axes_true, axis=0))
axis_miss = np.degrees(np.arccos(np.clip(
    np.sum(axes_fit * axes_true, axis=0), -1, 1)))
weighted_g = fit(dirs, y, 1 / sigma_each)[1]
assert np.max(np.abs(weighted_g - g_fit) / g_error) < 0.05
rms_residual = np.sqrt(residual @ residual / (len(y) - 6))

# ---- an angle-sense error that orthogonal planes cannot see ---------------
wrong = directions(orthogonal, senses=(-1, 1, 1))
p_wrong, g_wrong, _, residual_wrong = fit(wrong, y)
assert np.isclose(residual_wrong @ residual_wrong, residual @ residual,
                  rtol=1e-6)
assert np.max(np.abs(g_wrong - g_fit)) > 10 * g_error.max()
det_change = (np.linalg.det(to_matrix(p_wrong))
              - np.linalg.det(to_matrix(p_fit)))
assert np.isclose(det_change, -4 * np.prod(p_fit[3:]), rtol=1e-4)
_, g_twice, axes_twice, _ = fit(
    directions(orthogonal, senses=(-1, -1, 1)), y)
assert np.allclose(g_twice, g_fit, atol=1e-10)
assert np.min(np.abs(np.sum(axes_twice * axes_fit, axis=0))) < 0.99
row = form_row(off_both, off_both)
diagonal_fields = 1e3 * PHOTON / (MU_B * np.sqrt(
    np.array([row @ p_fit, row @ p_wrong])))
diagonal_true = resonance_fields(g_nonsym, [off_both])[0]
assert abs(diagonal_fields[0] - diagonal_true) < 5 * SIGMA_B
assert abs(diagonal_fields[1] - diagonal_true) > 10 * SIGMA_B
y_oblique = squared_g(resonance_fields(g_nonsym, directions(oblique)))
bad = fit(directions(oblique, senses=(-1, 1, 1)), y_oblique)[3]
oblique_rms = np.sqrt(np.mean(bad ** 2))
assert oblique_rms > sigma_y

# ---- effects left out of the model ----------------------------------------
delta = np.radians(1)
y_shift = squared_g(resonance_fields(
    g_nonsym, directions(orthogonal, shifts=(delta, 0, 0))))
plane_fit = np.linalg.lstsq(single, y_shift[:N_ANGLES], rcond=None)[0]
first_order = 2 * delta * G_true[0, 1]
assert np.isclose(plane_fit[0] - G_true[0, 0], first_order, rtol=0.03)
assert np.isclose(plane_fit[1] - G_true[1, 1], -first_order, rtol=0.03)
g_shift_angle = np.max(np.abs(fit(dirs, y_shift)[1] - g_true))
angle_statistic = check_statistic(y_shift)

field_offset = 0.03
_, g_offset, _, residual_offset = fit(dirs, squared_g(fields + field_offset))
offset_change = np.mean(g_offset - g_true)
assert np.isclose(offset_change,
                  -g_true.mean() * field_offset / fields.mean(), rtol=0.01)
assert np.sqrt(np.mean(residual_offset ** 2)) < 0.01 * sigma_y

hyperfine = 1.2e-6
g_mid = g_true[1]
coupling = sum(np.kron(s, s) for s in SPIN)
electron_z = np.kron(SPIN[2], np.eye(2))


def doublet_gap(field_tesla, upper, lower):
    h = g_mid * MU_B * field_tesla * electron_z + hyperfine * coupling
    e = np.linalg.eigvalsh(h)
    return e[upper] - e[lower] - PHOTON


doublet = [1e3 * brentq(doublet_gap, 0.3, 0.4, args=levels)
           for levels in ((3, 0), (2, 1))]
central = 1e3 * PHOTON / (g_mid * MU_B)
midpoint_shift = np.mean(doublet) - central
assert np.isclose(midpoint_shift, -1e3 * hyperfine ** 2 /
                  (4 * PHOTON * g_mid * MU_B), rtol=1e-3)
hyperfine_g = 1e3 * PHOTON / (MU_B * np.mean(doublet)) - g_mid

barrier, attempt, linewidth, temperature = 0.4, 1e13, 0.1, 77.0
width_hz = g_mid * MU_B * linewidth * 1e-3 / H_EV
hop_limit = np.pi * width_hz
field_span = fields.max() - fields.min()
omega = 2 * np.pi * g_mid * MU_B * field_span * 1e-3 / H_EV
exchange = np.array([[0.5j * omega - hop_limit, hop_limit],
                     [hop_limit, -0.5j * omega - hop_limit]])
decay = -np.linalg.eigvals(exchange).real
assert np.allclose(decay / np.pi, width_hz, rtol=1e-8)
hop_temperature = barrier / (K_EV * np.log(attempt / hop_limit))
hop_rate = attempt * np.exp(-barrier / (K_EV * temperature))
assert hop_rate < 1e-6 * hop_limit


# ---- printed numbers ------------------------------------------------------
def show(label, numbers, fmt, unit=""):
    text = " ".join(format(v, fmt) for v in np.atleast_1d(numbers))
    print(f"{label}: {text} {unit}".rstrip())


show("photon energy", PHOTON, ".2e", "eV")
show("same as frequency", PHOTON / H_EV / 1e9, ".3f", "GHz")
show("input g values", g_true, ".4f")
for i in range(3):
    show(f"input axis {i + 1} (x y z)", axes_true[:, i], ".4f")
show("angles per plane, total fields", [N_ANGLES, len(fields)], "d")
show("field noise", SIGMA_B, ".3f", "mT")
show("lowest, highest clean field", [fields.min(), fields.max()],
     ".3f", "mT")
show("rank for 1, 2, 3 orthogonal planes", ranks, "d")
show("rank, 3 planes sharing a line", rank_shared, "d")
show("rank, 2 planes plus [111]", rank_plus_one, "d")
show("condition: orthogonal, shared line, 2 deg apart", conditions, ".2f")
show("input G xx yy zz", np.diag(G_true), ".6f")
show("input G xy yz zx", G_true[[0, 1, 2], [1, 2, 0]], ".6f")
show("fitted G xx yy zz", p_fit[:3], ".6f")
show("fitted G xy yz zx", p_fit[3:], ".6f")
show("fitted g values", g_fit, ".6f")
show("predicted g errors (1 sigma)", g_error, ".2e")
show("simulated g scatter", g_scatter, ".2e")
for i in range(3):
    show(f"fitted axis {i + 1} (x y z)", axes_fit[:, i], ".4f")
show("axis misses in this run", axis_miss, ".3f", "deg")
show("predicted axis errors 12 23 13", np.degrees(axis_error), ".3f", "deg")
show("simulated axis scatter 12 23 13", np.degrees(axis_scatter),
     ".3f", "deg")
show("sigma of squared g", sigma_y, ".3e")
show("spread of sigma across data",
     100 * (sigma_each.max() / sigma_each.min() - 1), ".2f", "%")
show("residual sigma in this run", rms_residual, ".3e")
show("g bias from inverting noisy field", g_bias, ".1e")
show("plane-agreement statistic, this run", check_statistic(y), ".2f")
show("its simulated mean", stats.mean(), ".3f")
show("its 95 percent limit", limit, ".3f")
show("simulated false-alarm fraction", false_alarm, ".4f")
show("g values, one sense reversed", g_wrong, ".6f")
show("change of det G, one sense reversed", det_change, ".3e")
show("[111] field: true", diagonal_true, ".3f", "mT")
show("[111] field: right fit, wrong fit", diagonal_fields, ".3f", "mT")
show("rms misfit, first oblique plane reversed", oblique_rms, ".3e")
show("1 deg offset in xy plane: largest g error", g_shift_angle, ".2e")
show("1 deg offset in xy plane: noise-free statistic", angle_statistic, ".2f")
show("common field offset", field_offset, ".3f", "mT")
show("g change from common offset", offset_change, ".2e")
show("assumed hyperfine constant", hyperfine, ".2e", "eV")
show("hyperfine midpoint shift", midpoint_shift, ".4f", "mT")
show("g error from that midpoint", hyperfine_g, ".2e")
show("assumed hop barrier", barrier, ".2f", "eV")
show("assumed attempt rate", attempt, ".1e", "1/s")
show("assumed linewidth", linewidth, ".2f", "mT")
show("working temperature", temperature, ".0f", "K")
show("hop rate there", hop_rate, ".1e", "1/s")
show("hop rate that adds one linewidth", hop_limit, ".2e", "1/s")
show("temperature for that rate", hop_temperature, ".0f", "K")
print("all good")
```

Output:

```
photon energy: 4.00e-05 eV
same as frequency: 9.672 GHz
input g values: 2.0020 2.0050 2.0100
input axis 1 (x y z): -0.6967 0.6828 0.2198
input axis 2 (x y z): 0.4524 0.6561 -0.6040
input axis 3 (x y z): 0.5567 0.3214 0.7660
angles per plane, total fields: 18 54
field noise: 0.010 mT
lowest, highest clean field: 343.910 345.134 mT
rank for 1, 2, 3 orthogonal planes: 3 5 6
rank, 3 planes sharing a line: 6
rank, 2 planes plus [111]: 6
condition: orthogonal, shared line, 2 deg apart: 1.41 2.13 64.43
input G xx yy zz: 4.020410 4.016494 4.031224
input G xy yz zx: 0.009310 0.003138 0.010402
fitted G xx yy zz: 4.020414 4.016619 4.031284
fitted G xy yz zx: 0.009327 0.003155 0.010461
fitted g values: 2.002008 2.005010 2.010028
predicted g errors (1 sigma): 2.26e-05 2.35e-05 2.26e-05
simulated g scatter: 2.29e-05 2.36e-05 2.31e-05
fitted axis 1 (x y z): -0.6998 0.6787 0.2228
fitted axis 2 (x y z): 0.4479 0.6599 -0.6033
fitted axis 3 (x y z): 0.5565 0.3224 0.7658
axis misses in this run: 0.339 0.339 0.060 deg
predicted axis errors 12 23 13: 0.292 0.174 0.119 deg
simulated axis scatter 12 23 13: 0.289 0.173 0.118 deg
sigma of squared g: 2.335e-04
spread of sigma across data: 1.07 %
residual sigma in this run: 2.124e-04
g bias from inverting noisy field: 2.5e-09
plane-agreement statistic, this run: 5.20
its simulated mean: 3.030
its 95 percent limit: 7.815
simulated false-alarm fraction: 0.0520
g values, one sense reversed: 2.001395 2.006198 2.009453
change of det G, one sense reversed: -1.231e-06
[111] field: true: 343.893 mT
[111] field: right fit, wrong fit: 343.887 344.418 mT
rms misfit, first oblique plane reversed: 2.283e-03
1 deg offset in xy plane: largest g error: 1.81e-05
1 deg offset in xy plane: noise-free statistic: 10.38
common field offset: 0.030 mT
g change from common offset: -1.75e-04
assumed hyperfine constant: 1.20e-06 eV
hyperfine midpoint shift: -0.0776 mT
g error from that midpoint: 4.51e-04
assumed hop barrier: 0.40 eV
assumed attempt rate: 1.0e+13 1/s
assumed linewidth: 0.10 mT
working temperature: 77 K
hop rate there: 6.6e-14 1/s
hop rate that adds one linewidth: 8.82e+06 1/s
temperature for that rate: 333 K
all good
```
